# Radiative Voltage Loss from an Urbach Tail and Its Finite Limit: a numerical check

```python
"""
Radiative voltage loss caused by an Urbach tail on a step absorptance.

Result under test:
    loss = (kT/q) ln[ kT / (kT - Eu) ],   0 < Eu < kT,
for absorptance a(E) = 1 above Eg and exp((E - Eg)/Eu) below Eg.
It is a leading-order law: its divergence at Eu = kT disappears once photon
energies are bounded below by zero, and state filling lowers the finite loss
further. Both are computed below. The photon balance assumes that the two
state energies of a transition lie symmetrically about the midpoint of the
quasi-Fermi levels. Filling then ends the tail emission near photon energy qV.
Other placements change the losses: with only the lower state in the gap,
filling sets in about halfway between Eg and qV, and the loss at Eu = kT is
smaller.

Symbols: E photon energy, Eg edge energy, Eu Urbach energy, kT thermal energy
(all eV); V voltage (V); depth = Eu kT/(kT - Eu), decay energy of tail emission.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import gamma

k_eV = const.k / const.e
T = 300.0
kT = k_eV * T
Eg = 1.60
Eu_example = 0.015
T_sun = 5800.0
kT_sun = k_eV * T_sun
sun_power = 1000.0                                   # W/m^2
dilution = sun_power / (const.sigma * T_sun**4)
# photon flux per area = flux_constant * integral of E^2 * occupation dE (eV^3)
flux_constant = 2 * np.pi * const.e**3 / (const.h**3 * const.c**2)
to_mA_cm2 = const.e * flux_constant * 0.1


def integrate(f, low, high, n=20001):
    x = np.linspace(low, high, n)
    return simpson(f(x), x=x)


def law(Eu, thermal=kT):
    """Leading-order loss in volts."""
    return thermal * np.log(thermal / (thermal - Eu))


# ---- radiation prefactor against the Stefan-Boltzmann constant
power = const.e * flux_constant * integrate(
    lambda E: E**3 / np.expm1(E / kT_sun), 1e-6, 40 * kT_sun)
assert abs(power / (const.sigma * T_sun**4) - 1) < 1e-6


# ---- constant prefactor: direct quadrature of absorptance times Boltzmann
def flat_parts(Eu):
    depth = Eu * kT / (kT - Eu)
    below = integrate(lambda u: np.exp(u / Eu - u / kT), -50 * depth, 0.0)
    above = integrate(lambda u: np.exp(-u / kT), 0.0, 50 * kT)
    return below, above


def flat_loss(Eu):
    below, above = flat_parts(Eu)
    return kT * np.log((below + above) / above)


for Eu in (0.002, 0.010, 0.015, 0.022):
    below, above = flat_parts(Eu)
    assert abs(flat_loss(Eu) / law(Eu) - 1) < 1e-6
    assert abs(below / (below + above) - Eu / kT) < 1e-6
step_Eu = 1e-4
slope = (flat_loss(Eu_example + step_Eu)
         - flat_loss(Eu_example - step_Eu)) / (2 * step_Eu)
assert abs(slope / (kT / (kT - Eu_example)) - 1) < 1e-3
assert abs(flat_loss(1e-4) / 1e-4 - 1) < 5e-3        # small-Eu limit


# ---- dark emission with the E^2 factor and photon energies above zero
def dark_ratio(Eu, gap=Eg):
    below = integrate(lambda E: E**2 * np.exp((E - gap) * (1 / Eu - 1 / kT)),
                      0.0, gap)
    above = integrate(lambda E: E**2 * np.exp(-(E - gap) / kT),
                      gap, gap + 50 * kT)
    return 1 + below / above


def dark_ratio_closed(Eu, gap=Eg):
    d = 1 / Eu - 1 / kT
    if abs(d * gap) < 1e-9:
        tail = gap**3 / 3
    else:
        tail = gap**2 / d - 2 * gap / d**2 - 2 * np.expm1(-d * gap) / d**3
    return 1 + tail / (kT * (gap**2 + 2 * gap * kT + 2 * kT**2))


for Eu in (0.005, 0.015, 0.024, kT, 0.030):
    assert abs(dark_ratio(Eu) / dark_ratio_closed(Eu) - 1) < 1e-6
leading = kT / (kT - Eu_example)
error_ratio = ((dark_ratio(Eu_example) - leading)
               / (dark_ratio(Eu_example, 10 * Eg) - leading))
assert 8 < error_ratio < 12                          # error falls as 1/Eg


# ---- smooth edge: a = 1 - exp(-A exp((E - Eg)/Eu))
def smooth_ratio(Eu, A):
    depth = Eu * kT / (kT - Eu)
    total = integrate(lambda u: -np.expm1(-A * np.exp(u / Eu))
                      * np.exp(-u / kT), -50 * depth, 40 * kT, 40001)
    return total / kT


for Eu in (0.008, 0.015, 0.022):
    for A in (1.0, 2.0):
        expected = A**(Eu / kT) * gamma(1 - Eu / kT)
        assert abs(smooth_ratio(Eu, A) / expected - 1) < 1e-5
smooth_shift = kT * np.log(smooth_ratio(Eu_example, 1.0)) - law(Eu_example)
assert abs(smooth_shift - kT * np.log(gamma(2 - Eu_example / kT))) < 1e-6
double_shift = kT * np.log(smooth_ratio(Eu_example, 2.0)
                           / smooth_ratio(Eu_example, 1.0))
assert abs(double_shift - Eu_example * np.log(2)) < 1e-6

# ---- state filling: product of inversion factor and Bose factor
x = np.array([-7.0, -1.3, 0.4, 3.0, 12.0])
f_c = 1 / (np.exp(x / 2) + 1)
f_v = 1 / (np.exp(-x / 2) + 1)
assert np.allclose((f_v - f_c), np.tanh(x / 4), rtol=1e-12)
assert np.allclose((f_v - f_c) / np.expm1(x), 1 / (np.exp(x / 2) + 1)**2,
                   rtol=1e-10)


# ---- full photon balance at open circuit
def sun_spectrum(E):
    return dilution * E**2 / np.expm1(E / kT_sun)


sun_above = integrate(sun_spectrum, Eg, 40 * kT_sun)


def net_flux(V, Eu):
    """Absorbed minus emitted photons (eV^3); Eu None means a pure step."""
    emitted = integrate(lambda E: E**2 / np.expm1((E - V) / kT),
                        Eg, Eg + 50 * kT)
    absorbed = sun_above
    if Eu is not None:
        absorbed += integrate(lambda E: sun_spectrum(E)
                              * np.exp((E - Eg) / Eu)
                              * np.tanh((E - V) / (4 * kT)), 1e-6, Eg)
        emitted += integrate(lambda E: E**2 * np.exp((E - Eg) / Eu)
                             / (np.exp((E - V) / (2 * kT)) + 1)**2, 1e-6, Eg)
    return absorbed - emitted


def open_circuit(Eu):
    return brentq(net_flux, 0.6, Eg - 0.05, args=(Eu,), xtol=1e-11)


V_step = open_circuit(None)
V_tail = open_circuit(Eu_example)
operating_loss = V_step - V_tail
assert abs(operating_loss / law(Eu_example) - 1) < 0.15

sun_below = integrate(lambda E: sun_spectrum(E)
                      * np.exp((E - Eg) / Eu_example), 1e-6, Eg)
current_gain = kT * np.log(1 + sun_below / sun_above)
dark_loss = kT * np.log(dark_ratio(Eu_example))
prefactor_shift = dark_loss - law(Eu_example)
filling_shift = operating_loss - (dark_loss - current_gain)

# ---- finite loss at Eu = kT
V_cap = open_circuit(kT)
x_edge = (Eg - V_cap) / kT
w = np.exp(x_edge / 2)
flat_cap = 1 + integrate(lambda t: np.exp(t) / (np.exp(t / 2) + 1)**2,
                         -50.0, x_edge)
assert abs(flat_cap - (1 + 2 * np.log(1 + w) + 2 / (1 + w) - 2)) < 1e-6
assert abs(flat_cap / (x_edge - 1) - 1) < 0.01
cap_estimate = kT * np.log(x_edge - 1)
cap_loss = V_step - V_cap
# the estimate leaves out the E^2 factor and the photocurrent gain
assert abs(cap_estimate / cap_loss - 1) < 0.20
assert law(kT * (1 - 1e-6)) > 3 * cap_loss           # the law itself diverges

# ---- output
depth = Eu_example * kT / (kT - Eu_example)
J0_step = to_mA_cm2 * integrate(lambda E: E**2 * np.exp(-E / kT),
                                Eg, Eg + 50 * kT)
below, above = flat_parts(Eu_example)
full_share = 1 - 1 / dark_ratio(Eu_example)
print(f"Edge energy Eg: {Eg:.2f} eV")
print(f"Urbach energy Eu: {1e3*Eu_example:.1f} meV")
print(f"Cell temperature: {T:.0f} K")
print(f"Thermal energy kT: {1e3*kT:.2f} meV")
print(f"Sun temperature: {T_sun:.0f} K")
print(f"Sun power: {sun_power:.0f} W/m2")
print(f"Tail emission depth s: {1e3*depth:.1f} meV")
print(f"J0 ratio, leading law: {leading:.3f}")
print(f"J0 ratio, with E^2 factor: {dark_ratio(Eu_example):.3f}")
print(f"Loss, leading law: {1e3*law(Eu_example):.2f} mV")
print(f"Slope of leading law with Eu: {slope:.2f} mV/meV")
print(f"Emission share below Eg, leading: {100*below/(below+above):.1f} %")
print(f"Emission share below Eg, with E^2: {100*full_share:.1f} %")
print(f"Photocurrent, step: {to_mA_cm2*sun_above:.2f} mA/cm2")
print(f"Photocurrent added by tail: {to_mA_cm2*sun_below:.3f} mA/cm2")
print(f"J0, step: {J0_step:.3e} mA/cm2")
print(f"J0, tail: {J0_step*dark_ratio(Eu_example):.3e} mA/cm2")
print(f"Open-circuit voltage, step: {V_step:.4f} V")
print(f"Open-circuit voltage, tail: {V_tail:.4f} V")
print(f"Eg - qV with tail: {1e3*(Eg-V_tail):.1f} meV")
print(f"Loss, full photon balance: {1e3*operating_loss:.2f} mV")
print("Changes of the loss by neglected effects:")
print(f"  E^2 factor: {1e3*prefactor_shift:+.2f} mV")
print(f"  photocurrent gain: {-1e3*current_gain:+.2f} mV")
print(f"  state filling and Bose factor: {1e3*filling_shift:+.2f} mV")
print(f"  smooth edge, A = 1: {1e3*smooth_shift:+.2f} mV")
print(f"  optical depth A from 1 to 2: {1e3*double_shift:+.2f} mV")
hot = k_eV * 340.0
print(f"Thermal energy at 340 K: {1e3*hot:.2f} meV")
print(f"Law at 340 K, Eu 15 meV: {1e3*law(0.015, hot):.2f} mV")
print(f"Law at 340 K, Eu 17 meV: {1e3*law(0.017, hot):.2f} mV")
print(f"Temperature where kT = 15 meV: {Eu_example/k_eV:.1f} K")
print(f"Separate loss at 1 % emission yield: {1e3*kT*np.log(100):.1f} mV")
print("Loss in mV: Eu (meV) | law | dark J0 with E^2 | photon balance")
for Eu in (0.005, 0.010, 0.015, 0.020, 0.024, kT, 0.030):
    law_text = f"{1e3*law(Eu):6.2f}" if Eu < kT else "  none"
    dark = 1e3 * kT * np.log(dark_ratio(Eu))
    real = 1e3 * (V_step - open_circuit(Eu))
    print(f"  {1e3*Eu:5.2f} | {law_text} | {dark:6.2f} | {real:6.2f}")
print(f"At Eu = kT, (Eg - qV)/kT: {x_edge:.2f}")
print(f"At Eu = kT, loss from cap formula: {1e3*cap_estimate:.1f} mV")
print(f"At Eu = kT, loss from photon balance: {1e3*cap_loss:.1f} mV")
print("finished without a failed check")
```

Printed output:

```
Edge energy Eg: 1.60 eV
Urbach energy Eu: 15.0 meV
Cell temperature: 300 K
Thermal energy kT: 25.85 meV
Sun temperature: 5800 K
Sun power: 1000 W/m2
Tail emission depth s: 35.7 meV
J0 ratio, leading law: 2.382
J0 ratio, with E^2 factor: 2.280
Loss, leading law: 22.44 mV
Slope of leading law with Eu: 2.38 mV/meV
Emission share below Eg, leading: 58.0 %
Emission share below Eg, with E^2: 56.1 %
Photocurrent, step: 23.76 mA/cm2
Photocurrent added by tail: 0.407 mA/cm2
J0, step: 1.431e-21 mA/cm2
J0, tail: 3.262e-21 mA/cm2
Open-circuit voltage, step: 1.3227 V
Open-circuit voltage, tail: 1.3021 V
Eg - qV with tail: 297.9 meV
Loss, full photon balance: 20.63 mV
Changes of the loss by neglected effects:
  E^2 factor: -1.14 mV
  photocurrent gain: -0.44 mV
  state filling and Bose factor: -0.24 mV
  smooth edge, A = 1: -3.12 mV
  optical depth A from 1 to 2: +10.40 mV
Thermal energy at 340 K: 29.30 meV
Law at 340 K, Eu 15 meV: 21.02 mV
Law at 340 K, Eu 17 meV: 25.43 mV
Temperature where kT = 15 meV: 174.1 K
Separate loss at 1 % emission yield: 119.1 mV
Loss in mV: Eu (meV) | law | dark J0 with E^2 | photon balance
   5.00 |   5.56 |   5.36 |   5.17
  10.00 |  12.64 |  12.13 |  11.73
  15.00 |  22.44 |  21.30 |  20.63
  20.00 |  38.41 |  35.60 |  33.74
  24.00 |  68.15 |  57.88 |  49.12
  25.85 |   none |  78.68 |  58.09
  30.00 |   none | 178.26 |  82.53
At Eu = kT, (Eg - qV)/kT: 12.97
At Eu = kT, loss from cap formula: 64.2 mV
At Eu = kT, loss from photon balance: 58.1 mV
finished without a failed check
```
